# Two Current Levels Do Not Prove a Two-State Trap: a numerical check

```python
"""
Result under test: a defect with ONE low-current state C (charged) and TWO
high-current states N, M (neutral, equal current) shows only two levels, yet
its high-level dwell time is biexponential. With detailed balance and all
states connected this holds if and only if the exit rates N->C, M->C differ.

Symbols (rates in 1/s, times in s unless a name says otherwise):
  a: N->M   b: M->N   c: N->C (electron capture)   e: C->N (emission)
  lam_f, lam_s: fast and slow decay rates of the high-level survival S(t)
  w_f, w_s: their probability weights, S = w_f exp(-lam_f t)+w_s exp(-lam_s t)
State order in every generator: C, N, M. Q[i, j] is the rate i -> j.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, null_space


def make_generator(rates):
    Q = np.array(rates, dtype=float)
    np.fill_diagonal(Q, 0.0)
    np.fill_diagonal(Q, -Q.sum(axis=1))
    return Q


def entry_distribution(Q):
    return Q[0, 1:] / Q[0, 1:].sum()


def survival_expm(Q, t):
    """High-level survival from its definition: chain stopped on reaching C."""
    return float(entry_distribution(Q) @ expm(Q[1:, 1:] * t) @ np.ones(2))


def spectral_dwell(Q):
    """Decay rates and weights, fast first, by numerical diagonalization."""
    values, right = np.linalg.eig(Q[1:, 1:])
    weights = (entry_distribution(Q) @ right) * (np.linalg.inv(right) @ np.ones(2))
    order = np.argsort(values.real)
    return -values.real[order], weights.real[order]


def stationary(Q):
    p = null_space(Q.T)[:, 0]
    return p / p.sum()


# ---------------- example parameters (rough typical values) ----------------
T = 300.0                       # K
attempt = 1e13                  # 1/s
barrier_NM, barrier_MN = 0.70, 0.76   # eV
c, e = 200.0, 100.0             # 1/s
kB_eV = const.k / const.e


def structural_rates(temperature):
    kt = kB_eV * temperature
    return attempt * np.exp(-barrier_NM / kt), attempt * np.exp(-barrier_MN / kt)


kT = kB_eV * T
a, b = structural_rates(T)
Q = make_generator([[0, e, 0], [c, 0, a], [0, b, 0]])

# ---------------- derived formulas for the chain C <-> N <-> M -------------
total = a + b + c
root = np.sqrt(total**2 - 4 * b * c)
lam_f = (total + root) / 2
lam_s = b * c / lam_f
w_f = c * (lam_f - b) / (lam_f * (lam_f - lam_s))
w_s = c * (b - lam_s) / (lam_s * (lam_f - lam_s))
mean_high = (a + b) / (b * c)
cv2 = 1 + 2 * a * c / (a + b)**2


def S(t):
    return w_f * np.exp(-lam_f * t) + w_s * np.exp(-lam_s * t)


# survival against the matrix exponential
for t in (0.0, 1e-3, 5e-3, 0.02, 0.1, 0.5, 2.0):
    assert abs(S(t) - survival_expm(Q, t)) < 1e-10
assert lam_s < b < lam_f and w_f > 0 and w_s > 0

# moments against quadrature of the matrix-exponential survival
edges = [0.0, 0.05, 1.0, 5.0, 25.0]
m1 = sum(quad(lambda t: survival_expm(Q, t), lo, hi)[0]
         for lo, hi in zip(edges[:-1], edges[1:]))
m2 = sum(quad(lambda t: 2 * t * survival_expm(Q, t), lo, hi)[0]
         for lo, hi in zip(edges[:-1], edges[1:]))
assert abs(m1 / mean_high - 1) < 1e-6
assert abs((m2 / m1**2 - 1) / cv2 - 1) < 1e-5

# exit hazard falls from c to lam_s
hazard = []
for t in np.linspace(0, 0.08, 41):
    alive = entry_distribution(Q) @ expm(Q[1:, 1:] * t)
    hazard.append(float(alive @ Q[1:, 0] / alive.sum()))
assert np.all(np.diff(hazard) < 0)
assert abs(hazard[0] / c - 1) < 1e-10 and abs(hazard[-1] / lam_s - 1) < 1e-3

# level ratio and the energy shift that a two-state reading makes
occ = stationary(Q)
assert abs((occ[1] + occ[2]) / occ[0] / (mean_high * e) - 1) < 1e-8
level_shift = kT * np.log(1 + a / b)
assert abs(level_shift - kT * np.log((occ[1] + occ[2]) / occ[1])) < 1e-8

# ---------------- general theorem under detailed balance -------------------
rng = np.random.default_rng(20240)
for trial in range(200):
    p = rng.dirichlet([2, 2, 2]) + 0.05
    p /= p.sum()
    flux = rng.uniform(0.1, 3.0, (3, 3))
    flux = flux + flux.T
    G = make_generator(flux / p[:, None])
    lam, w = spectral_dwell(G)
    exits = G[1:, 0]
    J = p[1:] @ exits
    left = w[0] * w[1] * (lam[0] - lam[1])**2
    right = p[1] * p[2] * (exits[0] - exits[1])**2 * lam[0] * lam[1] / J**2
    assert abs(left - right) < 1e-8 * (1 + lam[0]**2)
    assert w.min() > -1e-10
    # same defect with equal exit rates: a single exponential
    equal_exit = 1.7
    flux[0, 1:] = flux[1:, 0] = p[1:] * equal_exit
    G = make_generator(flux / p[:, None])
    assert abs(survival_expm(G, 0.6) - np.exp(-equal_exit * 0.6)) < 1e-10

# ---------------- driven defects: the theorem's condition matters ----------
cycle = make_generator([[0, 1, 0], [0, 0, 3], [1, 0, 0]])
lam_cycle, w_cycle = spectral_dwell(cycle)
assert w_cycle[0] < 0
cycle_equal = make_generator([[0, 1, 0], [0, 0, 2], [2, 0, 0]])
for t in (0.3, 1.0, 2.5):
    assert abs(survival_expm(cycle_equal, t) - (1 + 2 * t) * np.exp(-2 * t)) < 1e-10
y = 1 + np.sqrt(2)
masked = make_generator([[0, 1 / (1 + y), y / (1 + y)], [3, 0, 1], [1, 1, 0]])
for t in (0.3, 1.0, 2.5):
    assert abs(survival_expm(masked, t) - np.exp(-(3 - np.sqrt(2)) * t)) < 1e-10

# ---------------- a different defect with the same two-level signal --------
star = make_generator([[0, e * w_f, e * w_s], [lam_f, 0, 0], [lam_s, 0, 0]])
high = np.array([0.0, 1.0, 1.0])


def autocovariance(G, t):
    p = stationary(G)
    return float((p * high) @ expm(G * t) @ high - (p @ high)**2)


for t in (0.0, 2e-3, 0.01, 0.1, 0.5):
    assert abs(autocovariance(Q, t) - autocovariance(star, t)) < 1e-9

# ---------------- simulation read through the current level only -----------
n_jumps = 400_000
holds = rng.exponential(size=n_jumps)
picks = rng.random(n_jumps)
exit_total = (-np.diag(Q)).tolist()
prob_N_to_C = c / (a + c)
path = np.empty(n_jumps, dtype=int)
state = 0
for i, u in enumerate(picks.tolist()):
    path[i] = state
    if state == 1:
        state = 0 if u < prob_N_to_C else 2
    else:
        state = 1
durations = holds / np.array(exit_total)[path]
is_high = path != 0
starts = np.concatenate(([0], np.flatnonzero(np.diff(is_high.astype(int))) + 1))
dwells = np.add.reduceat(durations, starts)[1:-1]
dwell_is_high = is_high[starts][1:-1]
high_dwells, low_dwells = dwells[dwell_is_high], dwells[~dwell_is_high]


def ks_distance(sample, survival):
    x = np.sort(sample)
    n = len(x)
    cdf = 1 - survival(x)
    return max(np.max(np.arange(1, n + 1) / n - cdf), np.max(cdf - np.arange(n) / n))


n_high = len(high_dwells)
ks_limit = 2.3 / np.sqrt(n_high)      # exceeded by chance about once in 20000
ks_bi = ks_distance(high_dwells, S)
ks_single = ks_distance(high_dwells, lambda t: np.exp(-t / mean_high))
ks_low = ks_distance(low_dwells, lambda t: np.exp(-e * t))
assert ks_bi < ks_limit and ks_single > 20 * ks_limit
assert ks_low < 2.3 / np.sqrt(len(low_dwells))
succession = np.corrcoef(high_dwells[:-1], high_dwells[1:])[0, 1]
assert abs(succession) < 5 / np.sqrt(n_high)

fresh_exit = 1 - S(0.005)
aged_exit = 1 - S(0.055) / S(0.050)
aged = high_dwells[high_dwells > 0.050]
aged_exit_sim = np.mean(aged < 0.055)
fresh_exit_sim = np.mean(high_dwells < 0.005)
assert abs(aged_exit_sim - aged_exit) < 5 * np.sqrt(aged_exit / len(aged))
assert abs(fresh_exit_sim - fresh_exit) < 5 * np.sqrt(0.25 / n_high)

# ---------------- sizes of neglected effects -------------------------------
side, t_ox, depth = 50.0, 5.0, 1.0          # nm
gm, noise = 10.0, 5.0                       # uS, nA rms per sample
sample_time, record, v_ox = 1e-4, 100.0, 1.0   # s, s, V
eps_ox = 3.9 * const.epsilon_0
area = (side * 1e-9)**2
step_V = const.e * (t_ox - depth) * 1e-9 / (eps_ox * area)
step_nA = gm * 1e-6 * step_V * 1e9
debye = 1e-21 / const.c
split_nA = gm * 1e-6 * debye / (eps_ox * area) * 1e9
mean_error_nA = noise / np.sqrt(1 / b / sample_time)
field = v_ox / (t_ox * 1e-9)                # V/m
dipole_eV = debye * field / const.e
dipole_factor = np.exp(dipole_eV / kT)

k_MC = 0.1
k_CM = k_MC * occ[2] / occ[0]
lam_leak, w_leak = spectral_dwell(make_generator([[0, e, k_CM], [c, 0, a], [k_MC, b, 0]]))
a_warm, b_warm = structural_rates(T + 0.1)
missed_high, missed_low = 1 - S(sample_time), 1 - np.exp(-e * sample_time)
n_record = record / (mean_high + 1 / e)
visit_M = a / (a + c)
n_long = n_record * visit_M
visits_sim = np.sum(path == 2) / np.sum(path == 1)
assert abs(visits_sim - visit_M) < 5 * np.sqrt(visit_M / np.sum(path == 1))

# ---------------- printed numbers ------------------------------------------
print(f"Temperature {T:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"Barriers N->M {barrier_NM:.2f} eV, M->N {barrier_MN:.2f} eV; attempt {attempt:.0e} /s")
print(f"Rate a (N->M) = {a:.2f} /s, rate b (M->N) = {b:.3f} /s")
print(f"Capture c = {c:.0f} /s, emission e = {e:.0f} /s")
print(f"Sum of decay rates a+b+c = {total:.2f} /s; product b*c = {b*c:.1f} /s^2")
print(f"Fast decay rate = {lam_f:.2f} /s, time = {1e3/lam_f:.2f} ms, weight = {w_f:.4f}")
print(f"Slow decay rate = {lam_s:.4f} /s, time = {1e3/lam_s:.1f} ms, weight = {w_s:.4f}")
print(f"Mean stay in M per visit = {1e3/b:.1f} ms")
print(f"Mean high dwell = {mean_high*1e3:.2f} ms; by quadrature {m1*1e3:.2f} ms")
print(f"Mean low dwell = {1e3/e:.2f} ms")
print(f"CV^2 of high dwell = {cv2:.2f}; by quadrature {m2/m1**2-1:.2f}")
print(f"Two-state reading of capture rate, 1/mean = {1/mean_high:.2f} /s")
print(f"True c divided by that reading = {c*mean_high:.2f}")
print(f"Trap-level shift kT ln(1+a/b) = {level_shift*1e3:.1f} meV")
for t in (0.010, 0.300):
    print(f"Dwells over {t*1e3:.0f} ms: biexponential {100*S(t):.2f} %, "
          f"single {100*np.exp(-t/mean_high):.2f} %, "
          f"simulated {100*np.mean(high_dwells > t):.2f} %")
print(f"Exit within 5 ms, fresh dwell: {100*fresh_exit:.2f} %, simulated {100*fresh_exit_sim:.2f} %")
print(f"Exit within 5 ms, age 50 ms: {100*aged_exit:.2f} %, simulated {100*aged_exit_sim:.2f} %")
print(f"Simulated high dwells: {n_high}; KS chance limit {ks_limit:.4f}")
print(f"KS distance: biexponential {ks_bi:.4f}, single exponential {ks_single:.4f}")
print(f"KS distance of low dwells from one exponential: {ks_low:.4f}")
print(f"Correlation of successive high dwells: {succession:.4f}")
print(f"Star defect: entry rates {e*w_f:.2f} and {e*w_s:.2f} /s, exits {lam_f:.2f} and {lam_s:.4f} /s")
print(f"Driven cycle (rates 3 then 1 /s): weights {w_cycle[0]:.2f} (fast), {w_cycle[1]:.2f} (slow)")
print(f"Gate {side:.0f} nm x {side:.0f} nm, oxide {t_ox:.0f} nm, trap depth {depth:.0f} nm, gm {gm:.0f} uS")
print(f"Threshold step = {step_V*1e3:.2f} mV, current step = {step_nA:.1f} nA")
print(f"N-M current split for 1 debye = {split_nA:.3f} nA; noise per sample {noise:.1f} nA rms")
print(f"White-noise error of the average over an M stay of mean length = {mean_error_nA:.3f} nA")
print(f"Oxide voltage {v_ox:.1f} V, field = {field*1e-8:.1f} MV/cm")
print(f"Dipole energy in field = {dipole_eV*1e3:.2f} meV, factor on a/b = {dipole_factor:.3f}")
print(f"Direct path M->C {k_MC:.2f} /s, C->M {k_CM:.3f} /s (detailed balance)")
print(f"  slow rate becomes {lam_leak[1]:.4f} /s, slow weight {w_leak[1]:.4f}")
print(f"Drift of 0.1 K: a changes {100*(a_warm/a-1):.2f} %, b changes {100*(b_warm/b-1):.2f} %")
print(f"Sampling {sample_time*1e3:.1f} ms: shorter high dwells {100*missed_high:.2f} %, low {100*missed_low:.2f} %")
print(f"Record {record:.0f} s: {n_record:.0f} high dwells expected")
print(f"Chance that a stay in N ends in M = {100*visit_M:.2f} %")
print(f"Dwells that visit M in the record = {n_long:.0f}, error of a mean over that many exponential times {100/np.sqrt(n_long):.1f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature 300 K, kT = 25.85 meV
Barriers N->M 0.70 eV, M->N 0.76 eV; attempt 1e+13 /s
Rate a (N->M) = 17.40 /s, rate b (M->N) = 1.708 /s
Capture c = 200 /s, emission e = 100 /s
Sum of decay rates a+b+c = 219.11 /s; product b*c = 341.7 /s^2
Fast decay rate = 217.54 /s, time = 4.60 ms, weight = 0.9188
Slow decay rate = 1.5706 /s, time = 636.7 ms, weight = 0.0812
Mean stay in M per visit = 585.4 ms
Mean high dwell = 55.92 ms; by quadrature 55.92 ms
Mean low dwell = 10.00 ms
CV^2 of high dwell = 20.06; by quadrature 20.06
Two-state reading of capture rate, 1/mean = 17.88 /s
True c divided by that reading = 11.18
Trap-level shift kT ln(1+a/b) = 62.4 meV
Dwells over 10 ms: biexponential 18.43 %, single 83.63 %, simulated 18.58 %
Dwells over 300 ms: biexponential 5.07 %, single 0.47 %, simulated 5.03 %
Exit within 5 ms, fresh dwell: 60.98 %, simulated 60.91 %
Exit within 5 ms, age 50 ms: 0.80 %, simulated 0.82 %
Simulated high dwells: 184127; KS chance limit 0.0054
KS distance: biexponential 0.0017, single exponential 0.6586
KS distance of low dwells from one exponential: 0.0014
Correlation of successive high dwells: 0.0033
Star defect: entry rates 91.88 and 8.12 /s, exits 217.54 and 1.5706 /s
Driven cycle (rates 3 then 1 /s): weights -0.50 (fast), 1.50 (slow)
Gate 50 nm x 50 nm, oxide 5 nm, trap depth 1 nm, gm 10 uS
Threshold step = 7.42 mV, current step = 74.2 nA
N-M current split for 1 debye = 0.386 nA; noise per sample 5.0 nA rms
White-noise error of the average over an M stay of mean length = 0.065 nA
Oxide voltage 1.0 V, field = 2.0 MV/cm
Dipole energy in field = 4.16 meV, factor on a/b = 1.175
Direct path M->C 0.10 /s, C->M 0.509 /s (detailed balance)
  slow rate becomes 1.6705 /s, slow weight 0.0859
Drift of 0.1 K: a changes 0.91 %, b changes 0.98 %
Sampling 0.1 ms: shorter high dwells 1.98 %, low 1.00 %
Record 100 s: 1517 high dwells expected
Chance that a stay in N ends in M = 8.00 %
Dwells that visit M in the record = 121, error of a mean over that many exponential times 9.1 %
ALL CHECKS PASSED
```
